\section{Differential capacitance of a crowded ionic-liquid gate}

\subsection{Premises and conventions}

An ionic liquid fills the half-space $x>0$ and faces a planar electrode, which in a transistor is the conducting channel. All quantities are uniform parallel to the plane $x=0$. SI units are used; $e>0$ is the elementary charge, $k_B$ the Boltzmann constant and $T$ the temperature. The results below hold under the following premises, which define the symmetric lattice-gas model.

\begin{enumerate}
\item[(P1)] The liquid contains one kind of cation and one kind of anion, with charges $+e$ and $-e$. Both occupy the same lattice of $N$ sites per unit volume. A site is empty or holds one ion.
\item[(P2)] The interactions between ions are the site exclusion and the coupling to the mean electrostatic potential $\phi(x)$. This potential obeys Poisson's equation with a constant permittivity $\varepsilon=\varepsilon_r\varepsilon_0$.
\item[(P3)] The ion densities $n_+(x)$ and $n_-(x)$ are continuous functions of position. The entropy per unit volume at $x$ is that of a uniform lattice gas with the same densities.
\item[(P4)] The liquid is in thermal equilibrium with its neutral bulk at $x\to\infty$, where $n_+=n_-=n_0$, the field vanishes and $\phi=0$.
\item[(P5)] No charge crosses the interface and no ions are bound to it. The charge per unit area $\sigma$ on the electrode is equal and opposite to the net charge per unit area in the liquid.
\end{enumerate}

The packing fraction $g$ is the fraction of sites occupied in the bulk by ions of either sign:
\begin{equation}
g=\frac{2n_0}{N},\qquad 0<g<1 .
\label{eq:il-g}
\end{equation}
The charged region of the liquid is called the diffuse layer. The potential drop across it is $V=\phi(0)$; its relation to the gate voltage is derived in Section~\ref{sec:il-gate}. The reduced potentials and the differential capacitance per unit area are defined by
\begin{equation}
\psi(x)=\frac{e\phi(x)}{k_BT},\qquad
u=\psi(0)=\frac{eV}{k_BT},\qquad
C=\frac{d\sigma}{dV},
\label{eq:il-def}
\end{equation}
where the derivative is taken at fixed $T$, $n_0$ and $N$. A curve $C(u)$ is called bell-shaped if it has a single maximum, at $u=0$, and camel-shaped if it has a minimum at $u=0$ between two maxima.

\subsection{Ion distributions}

Let $\theta_\pm=n_\pm/N$ be the fractions of sites held by cations and anions, and $\theta_0=1-\theta_+-\theta_-$ the fraction of empty sites. A uniform region of $M$ sites can be filled in
\begin{equation}
W=\frac{M!}{(M\theta_+)!\,(M\theta_-)!\,(M\theta_0)!}
\end{equation}
distinct ways. For $M\to\infty$, Stirling's formula $\ln m!=m\ln m-m+O(\ln m)$ applies to each factorial. The terms in $M\ln M$ and the terms $-m$ cancel because the three fractions add up to one, and $M^{-1}\ln W$ tends to $-\sum_i\theta_i\ln\theta_i$. With the entropy $k_B\ln W$ and premise (P3), the entropic part of the free energy per unit volume is
\begin{equation}
f=Nk_BT\left(\theta_+\ln\theta_++\theta_-\ln\theta_-+\theta_0\ln\theta_0\right).
\label{eq:il-f}
\end{equation}
Adding an ion removes an empty site, so that $\partial\theta_0/\partial n_\pm=-1/N$. By (P2) the ion also acquires the energy $\pm e\phi$. The electrochemical potentials are therefore
\begin{equation}
\mu_\pm=\frac{\partial f}{\partial n_\pm}\pm e\phi
=k_BT\left(\ln\frac{\theta_\pm}{\theta_0}\pm\psi\right),
\label{eq:il-mu}
\end{equation}
up to a constant for each species. By (P4) each $\mu_\pm$ is independent of $x$ and equals its bulk value, which follows from $\theta_\pm=g/2$, $\theta_0=1-g$ and $\psi=0$. The constants cancel in this equality, leaving
\begin{equation}
\frac{\theta_\pm}{\theta_0}=\frac{g}{2(1-g)}\exp(\mp\psi).
\label{eq:il-ratio}
\end{equation}
Inserting these ratios into $\theta_0+\theta_++\theta_-=1$ gives $\theta_0[1+g\cosh\psi/(1-g)]=1$, and hence
\begin{equation}
\theta_0=\frac{1-g}{D(\psi)},\qquad
\theta_\pm=\frac{g\exp(\mp\psi)}{2D(\psi)},
\label{eq:il-theta}
\end{equation}
with the common denominator
\begin{equation}
D(\psi)=1-g+g\cosh\psi=1+2g\sinh^2\frac{\psi}{2}.
\label{eq:il-D}
\end{equation}
The second form uses $\cosh\psi=1+2\sinh^2(\psi/2)$ and shows that $D>1$ for $\psi\neq0$. The charge density in the liquid is
\begin{equation}
\rho=eN(\theta_+-\theta_-)=-2en_0\,\frac{\sinh\psi}{D(\psi)} .
\label{eq:il-rho}
\end{equation}
Since $g|\sinh\psi|<D(\psi)$, its magnitude stays below $eN$, and it approaches $eN$ as $|\psi|\to\infty$. In that limit every site holds a counter-ion, that is, an ion whose charge is opposite in sign to $\psi$. This saturation is what is meant by crowding.

\subsection{Potential profile and electrode charge}

Poisson's equation, $\varepsilon\,d^2\phi/dx^2=-\rho$, together with Eq.~\eqref{eq:il-rho}, fixes a length and a capacitance per unit area. They are the Debye length and the Debye capacitance,
\begin{equation}
\lambda_D=\sqrt{\frac{\varepsilon k_BT}{2n_0e^2}},\qquad
C_0=\frac{\varepsilon}{\lambda_D}.
\label{eq:il-debye}
\end{equation}
With $\xi=x/\lambda_D$, and with primes on $\psi$ denoting derivatives with respect to $\xi$, the equation becomes
\begin{equation}
\psi''=\frac{\sinh\psi}{D(\psi)},\qquad
\psi(0)=u,\qquad \psi(\infty)=\psi'(\infty)=0 .
\label{eq:il-poisson}
\end{equation}
Because $dD/d\psi=g\sinh\psi$, the right-hand side is the derivative of $g^{-1}\ln D$ with respect to $\psi$. Multiplication by $\psi'$ turns both sides into total derivatives:
\begin{equation}
\frac{d}{d\xi}\left[\frac12\psi'^2-\frac1g\ln D(\psi)\right]=0 .
\end{equation}
The bracket vanishes in the bulk, where $\psi'=0$ and $D=1$. It therefore vanishes at every $\xi$:
\begin{equation}
\psi'^2=\frac2g\ln D(\psi).
\label{eq:il-first}
\end{equation}

The sign of $\psi'$ is found as follows. By Eq.~\eqref{eq:il-first}, if one of $\psi$ and $\psi'$ vanishes at a finite $\xi$, so does the other. The right-hand side of Eq.~\eqref{eq:il-poisson} is a smooth function of $\psi$, so the uniqueness theorem for initial-value problems then gives $\psi=0$ everywhere. This is the solution for $u=0$. For $u\neq0$, neither $\psi$ nor $\psi'$ can change sign, and since $\psi$ tends to zero their signs are opposite:
\begin{equation}
\psi'=-\mathrm{sgn}(u)\sqrt{\frac2g\ln D(\psi)} .
\label{eq:il-slope}
\end{equation}
Separating the variables gives the profile in implicit form,
\begin{equation}
\xi=\int_{|\psi|}^{|u|}\frac{dt}{\sqrt{(2/g)\ln D(t)}} .
\end{equation}
The integrand is positive and behaves as $1/t$ for $t\to0$. Thus $\xi$ runs from zero to infinity as $|\psi|$ falls from $|u|$ to zero, and a solution meeting both boundary conditions exists for each $u$.

The electrode charge follows from (P5) and one integration of Poisson's equation, with zero field in the bulk:
\begin{equation}
\sigma=-\int_0^\infty\rho\,dx
=-\varepsilon\left.\frac{d\phi}{dx}\right|_{x=0}
=-C_0\frac{k_BT}{e}\,\psi'(0).
\end{equation}
Inserting Eq.~\eqref{eq:il-slope} at $\xi=0$ gives the charge--voltage relation
\begin{equation}
\sigma=\sigma_0\,\mathrm{sgn}(u)\sqrt{\frac2g\ln D(u)},\qquad
\sigma_0=C_0\frac{k_BT}{e}=2en_0\lambda_D .
\label{eq:il-sigma}
\end{equation}
The charge is odd in $V$ and has the sign of $V$, so $V=0$ is the point of zero charge.

\subsection{The differential capacitance}

By Eq.~\eqref{eq:il-def}, $C=(e/k_BT)\,d\sigma/du$, so that $C/C_0=d(\sigma/\sigma_0)/du$. For $u\neq0$ the chain rule, applied to Eq.~\eqref{eq:il-sigma} with $d\ln D/du=g\sinh u/D$, gives
\begin{equation}
\frac{C}{C_0}=\frac{g|\sinh u|}{D(u)}\,\frac{1}{\sqrt{2g\ln D(u)}} .
\label{eq:il-Craw}
\end{equation}
Now introduce $s=\sinh^2(u/2)$. Then $D(u)=1+2gs$, and the double-angle formula gives $|\sinh u|=2\sqrt{s}\cosh(u/2)$. Taking the factor $2g\sqrt{s}$ under the square root yields the result
\begin{equation}
\boxed{\;\frac{C}{C_0}=\frac{\cosh(u/2)}{1+2gs}\,
\sqrt{\frac{2gs}{\ln(1+2gs)}},\qquad s=\sinh^2\frac u2\;}
\label{eq:il-C}
\end{equation}
Near $u=0$, Eq.~\eqref{eq:il-sigma} reads $\sigma=\sigma_0[u+O(u^3)]$, so $C(0)=C_0$ for every $g$. This is also the limit of Eq.~\eqref{eq:il-C} as $u\to0$. The capacitance is thus continuous, positive and even in $u$.

\subsection{Limiting forms}

\paragraph{Vanishing packing fraction.}
Let $N\to\infty$ at fixed $n_0$ and $u$, so that $g\to0$ while $C_0$ is unchanged. The square root and the denominator in Eq.~\eqref{eq:il-C} both tend to one, and
\begin{equation}
C\to C_0\cosh\frac u2 .
\label{eq:il-GC}
\end{equation}
This is the Gouy--Chapman capacitance of point ions, which grows without bound with $|u|$.

\paragraph{Large voltage.}
Let $|u|\to\infty$ at fixed $g$. The first factor in Eq.~\eqref{eq:il-Craw} tends to one, and $\ln D(u)-|u|$ tends to $\ln(g/2)$. Therefore
\begin{equation}
C\sim\frac{C_0}{\sqrt{2g\,[\,|u|+\ln(g/2)\,]}}
\sim\frac{C_0}{\sqrt{2g|u|}}
=\sqrt{\frac{\varepsilon eN}{2|V|}},
\label{eq:il-large}
\end{equation}
where $\sim$ means that the ratio of the two sides tends to one. The last step uses Eqs.~\eqref{eq:il-g} and \eqref{eq:il-debye}; both $T$ and $n_0$ drop out.

The same expression follows from a slab of thickness $w$ in which every site holds a counter-ion. Its charge is $|\sigma|=eNw$, and Poisson's equation gives the drop $|V|=eNw^2/2\varepsilon$. Hence $d\sigma/dV=\varepsilon/w$ with $w=\sqrt{2\varepsilon|V|/eN}$, which is the last member of Eq.~\eqref{eq:il-large}. The capacitance falls because additional charge is placed at the outer edge of a layer that thickens with voltage.

\paragraph{Small voltage.}
Put $y=2gs$. Since $\cosh^2(u/2)=1+s$, the square of Eq.~\eqref{eq:il-C} is
\begin{equation}
F\equiv\left(\frac{C}{C_0}\right)^2
=\left(1+\frac{y}{2g}\right)\frac{y}{(1+y)^2\ln(1+y)} .
\label{eq:il-F}
\end{equation}
The expansions $y/\ln(1+y)=1+y/2-y^2/12+O(y^3)$ and $(1+y)^{-2}=1-2y+3y^2+O(y^3)$ have the product $1-3y/2+23y^2/12+O(y^3)$. Multiplying by $1+s$ and restoring $y=2gs$ gives
\begin{equation}
F=1+(1-3g)\,s+\left(\frac{23}{3}g^2-3g\right)s^2+O(s^3).
\label{eq:il-Fseries}
\end{equation}
With $s=u^2/4+O(u^4)$, the square root of this series is
\begin{equation}
\frac{C}{C_0}=1+\frac{1-3g}{8}\,u^2+O(u^4).
\label{eq:il-small}
\end{equation}
The point of zero charge is a local minimum of $C$ for $g<1/3$ and a local maximum for $g>1/3$. At $g=1/3$ the term linear in $s$ vanishes and Eq.~\eqref{eq:il-Fseries} becomes $F=1-4s^2/27+O(s^3)$. Then $C/C_0=1-u^4/216+O(u^6)$, which has a maximum with zero curvature.

\subsection{Camel and bell shapes}

The shape of the whole curve is settled by counting its stationary points. For $u>0$ the variable $y$ increases strictly with $u$, from zero to infinity, so $dC/du$ has the sign of $d\ln F/dy$. Define
\begin{equation}
L=\ln(1+y),\qquad q=\frac1L-\frac1y .
\end{equation}
The inequality $L<y$ gives $q>0$, and the series for $y/L$ above gives $q\to1/2$ as $y\to0$. Logarithmic differentiation of Eq.~\eqref{eq:il-F} yields
\begin{equation}
\frac{d\ln F}{dy}
=\frac{1}{2g+y}+\frac1y-\frac{2}{1+y}-\frac{1}{(1+y)L}
=\frac{1}{2g+y}-\frac{1+q}{1+y}.
\end{equation}
Over a common denominator the numerator is $1-yq-2g(1+q)$, so that
\begin{equation}
\frac{d\ln F}{dy}=\frac{2(1+q)\,[\,G(y)-g\,]}{(2g+y)(1+y)},\qquad
G(y)=\frac{1-yq}{2(1+q)} .
\label{eq:il-G}
\end{equation}
The factors multiplying $G-g$ are positive, and $G$ does not contain $g$. The capacitance therefore rises with $u$ where $G(y)>g$ and falls where $G(y)<g$.

The function $G$ starts from $G(0^+)=1/3$, by the limit of $q$. To show that it decreases, apply the quotient rule:
\begin{equation}
\frac{dG}{dy}=-\frac{q(1+q)+(1+y)\,dq/dy}{2(1+q)^2}.
\end{equation}
Here $(1+y)\,dq/dy=(1+y)/y^2-1/L^2$. When $q(1+q)$ is added, the terms in $1/L^2$ and $1/y$ cancel, leaving $1/L-2/(yL)+2/y^2$. Hence
\begin{equation}
\frac{dG}{dy}=-\frac{y^2-2y+2L}{2y^2L\,(1+q)^2}.
\label{eq:il-dG}
\end{equation}
The expression $y^2-2y+2L$ vanishes at $y=0$ and has the derivative $2y^2/(1+y)$, so it is positive for $y>0$. Thus $G$ decreases strictly for all $y>0$. It passes through zero where $yq=1$, that is, at the positive root $y_*$ of
\begin{equation}
y_*=2\ln(1+y_*),\qquad y_*=2.513.
\end{equation}
Two cases result.

For $g\geq1/3$, the inequality $G(y)<g$ holds for every $y>0$. The capacitance decreases strictly with $|u|$ from its maximum $C_0$, and the curve is a bell.

For $0<g<1/3$, the equation $G(y)=g$ has a single root $y_m$, which lies between zero and $y_*$. The capacitance rises for $y<y_m$ and falls for $y>y_m$. The curve is a camel, with a minimum at $u=0$ and two equal maxima at $u=\pm u_m$, where
\begin{equation}
G(y_m)=g,\qquad u_m=2\,\mathrm{arsinh}\sqrt{\frac{y_m}{2g}} .
\label{eq:il-um}
\end{equation}
As $g$ rises to $1/3$, the root $y_m$ tends to zero and the two maxima merge at the origin. The curve therefore changes from camel to bell at
\begin{equation}
\boxed{\;g=\frac13\;}
\end{equation}

In the opposite limit $g\to0$, the root tends to $y_*$ and the maxima move outward as $u_m\sim\ln(2y_*/g)$. By Eq.~\eqref{eq:il-theta}, the fraction of empty sites at $x=0$ then tends to $1/(1+y_*)$ at either maximum, and the fraction held by co-ions tends to zero. In this limit the capacitance turns over when counter-ions fill the fraction $y_*/(1+y_*)=0.715$ of the sites at the interface.

\subsection{Relation to the gate voltage}
\label{sec:il-gate}

Three further premises turn the interface into a transistor gate. First, the channel is an ideal conducting sheet at the common potential of source and drain, and its charge consists of holes with areal density $p=\sigma/e$. Second, an ion-free layer of thickness $d$ and constant permittivity $\varepsilon_H$ separates the channel from the plane $x=0$. Third, the potential difference between the gate electrode and the bulk liquid is constant.

Let $V_G$ be the gate voltage relative to the channel and $V_0$ its value at $\sigma=0$. By the third premise, $U=V_0-V_G$ is the potential of the channel relative to the bulk liquid, and holes accumulate for $U>0$. By Gauss's law the field in the ion-free layer is $\sigma/\varepsilon_H$. The drops across the two layers add:
\begin{equation}
U=V+\frac{\sigma}{C_H},\qquad C_H=\frac{\varepsilon_H}{d}.
\label{eq:il-U}
\end{equation}
Differentiating with respect to $\sigma$ gives the gate capacitance per unit area, $C_G=d\sigma/dU$:
\begin{equation}
\frac{1}{C_G}=\frac1C+\frac1{C_H}.
\label{eq:il-CG}
\end{equation}
Since $dU/dV=1+C/C_H$ is positive, each $U$ corresponds to one $V$. Moreover, $C_G$ increases strictly with $C$. The maxima and minima of $C_G(U)$ therefore correspond one to one to those of $C(V)$, and the threshold $g=1/3$ is the same for any $C_H$.

The curvature at zero charge does depend on $C_H$. With $\eta=C_H/(C_H+C_0)$, both $dV/dU$ and $d\ln C_G/d\ln C$ equal $\eta$ at $U=0$, and $C_G(0)=\eta C_0$. The first derivative enters Eq.~\eqref{eq:il-small} squared, through $u^2$, and the second enters once:
\begin{equation}
\frac{C_G}{\eta C_0}=1+\frac{1-3g}{8}\,\eta^3\left(\frac{eU}{k_BT}\right)^2+O(U^4).
\end{equation}

\subsection{Numerical illustration}

Consider a model of an ionic liquid gating a hole channel at the surface of an organic crystal, a device of the kind formed by EMIM-TFSI on rubrene. All material parameters are assumed, and the results belong to the model, not to these two substances.

At $T=300$~K, take for the liquid the assumed values $\varepsilon_r=12$, $n_0=2.5$~nm$^{-3}$ and $g=0.5$. For the ion-free layer take the assumed values $d=0.3$~nm and $\varepsilon_H/\varepsilon_0=4$. Then $k_BT/e=25.9$~mV and $N=10$~nm$^{-3}$, and Eqs.~\eqref{eq:il-debye} and \eqref{eq:il-U} give
\begin{equation}
\lambda_D=0.0586\ \mathrm{nm},\quad
C_0=181\ \mu\mathrm{F\,cm^{-2}},\quad
C_H=11.8\ \mu\mathrm{F\,cm^{-2}}.
\end{equation}
The Debye length is shorter than the site spacing $N^{-1/3}=0.464$~nm, so these numbers rest on the continuum premise (P3) applied below the size of a site.

Table~\ref{tab:il} follows from Eqs.~\eqref{eq:il-sigma}, \eqref{eq:il-C}, \eqref{eq:il-U} and \eqref{eq:il-CG}, with $u$ as the parameter. Its last column is for a second assumed packing fraction, $g=0.2$, at the same $n_0$ and hence the same $C_0$.

\begin{table}[ht]
\centering
\caption{The model gate on the hole-accumulation branch. Capacitances are in $\mu$F\,cm$^{-2}$.}
\label{tab:il}
\begin{tabular}{cc|cccc|c}
\hline
 & & \multicolumn{4}{c|}{bell} & camel \\
$u$ & $V$ (mV) & $p$ (nm$^{-2}$) & $U$ (V) & $C_G$ & $C$ & $C$ \\
\hline
0 & 0 & 0 & 0 & 11.1 & 181 & 181 \\
1 & 25.9 & 0.287 & 0.415 & 11.0 & 171 & 189 \\
2 & 51.7 & 0.545 & 0.792 & 10.9 & 148 & 202 \\
4 & 103 & 0.953 & 1.40 & 10.6 & 107 & 185 \\
\hline
\end{tabular}
\end{table}

The packing fraction $g=0.5$ exceeds $1/3$, and $C$ falls from zero charge onward. The value $g=0.2$ lies below $1/3$, and Eq.~\eqref{eq:il-um} places the maximum at $u_m=2.43$, or $V=62.9$~mV, where $C/C_0=1.12$.

For $g=0.5$ and a gate drive $U=1$~V, Eq.~\eqref{eq:il-U} has the solution $u=2.62$. The diffuse layer then takes $V=67.8$~mV, and the channel holds $p=0.687$ holes per nm$^2$. Anions occupy the fraction 0.869 of the sites at $x=0$, compared with 0.25 in the bulk. The diffuse-layer capacitance is $C=134$~$\mu$F\,cm$^{-2}$, which is 26\% below $C_0$. In series with the smaller capacitance $C_H$ it gives $C_G=10.8$~$\mu$F\,cm$^{-2}$, which is 2.1\% below the gate capacitance at zero charge.